Appendix: Alloy scattering and the Brooks mobility in a bulk semiconductor alloy

Premises and conventions

In the alloy AₓB₁₋ₓC, atoms A and B share N alloy sites R_j, which form a Bravais lattice in the volume V. The atoms C fill a sublattice of their own. Ω₀ = V/N is the volume per alloy site, not per atom. The occupation c_j equals 1 if site j holds A and 0 if it holds B. The c_j are independent of each other, and each has the mean x.

The electrons occupy one isotropic parabolic band of mass m, with envelope states exp(ik·r)/√V and periodic boundary conditions. Their wave vectors are so small that the difference of any two lies inside the first Brillouin zone. Replacing B by A at R_j adds the contact potential Ω₀Δ δ(r − R_j), where Δ is an energy. This potential does not act on spin.

SI units are used, e is positive, and an electron has the charge −e. Brackets ⟨…⟩ denote the average over alloy configurations. The density of states g(E) counts states per volume, per energy and for one spin direction.

Problem 1. The average crystal

Split the alloy potential into its configuration average and a fluctuation. Show that the average shifts the band by xΔ and does not scatter.

Solution. Write c_j = x + (c_j − x). The first part gives the average potential xΩ₀Δ Σ_j δ(r − R_j). Its matrix element between k and k′ = k + q is

(xΩ₀Δ/V) Σ_j exp(−iq·R_j).

Moving all sites by a lattice vector R permutes the terms of the sum, but it also multiplies the sum by exp(−iq·R). If q is inside the first zone and not zero, this factor differs from 1 for some R, so the sum vanishes. The average potential therefore does not connect different states.

For q = 0 the sum is N, and the matrix element is xΩ₀ΔN/V = xΔ. This is the same for every k, so the whole band moves by xΔ. The energy Δ is thus the first-order band shift when A replaces B on all sites. From here on, E is measured from the shifted band edge, and E = ħ²k²/(2m).

Problem 2. The mean square matrix element

Find ⟨|M|²⟩ for the fluctuation that remains.

Solution. The matrix element from k to k′ is

M = (Ω₀Δ/V) Σ_j (c_j − x) exp(−iq·R_j).

Its squared modulus contains the double sum of (c_j − x)(c_l − x) exp[−iq·(R_j − R_l)]. For j ≠ l, independence makes the average of the product equal to the product of the averages, which is zero. For j = l the phase factor is 1, and

⟨(c_j − x)²⟩ = x(1 − x)² + (1 − x)x² = x(1 − x).

The N equal terms give

⟨|M|²⟩ = (Ω₀Δ/V)² N x(1 − x) = S/V, with S = x(1 − x)Ω₀Δ².

The result does not depend on q. Uncorrelated site disorder with contact potentials therefore scatters equally into all directions.

Problem 3. The scattering rate

Use Fermi's golden rule to find the rate 1/τ(E) at which an electron leaves a state of energy E.

Solution. The potential is static, so the energy is conserved. It also leaves the spin unchanged, so the final states are those of one spin direction:

1/τ(E) = (2π/ħ) Σ_k′ (S/V) δ(E′ − E) = (2π/ħ) S g(E).

Written out, this is

1/τ(E) = (2π/ħ) x(1 − x)Ω₀Δ² g(E).

To find g, count the states of one spin below E. A sphere of radius k holds (4πk³/3)/(2π)³ = k³/(6π²) states per volume. With k = √(2mE)/ħ, the derivative with respect to E is

g(E) = m^(3/2) √E / (√2 π² ħ³).

Inserting it gives

1/τ(E) = A√E, with A = √2 m^(3/2) S/(πħ⁴).

The rate grows as √E because the number of available final states does.

Problem 4. From the rate to the mobility

A weak uniform field F points along z. The electrons are nondegenerate, with the equilibrium occupation f₀ = exp[(ζ − E)/(k_BT)], where ζ is the chemical potential. Express the mobility through τ(E).

Solution. Let f = f₀ + δf, with δf linear in F. The transition rate W between two states is the same in both directions, so the collision term is the sum over k′ of W[δf(k′) − δf(k)]. In an isotropic band, δf is odd in k_z. Since W does not depend on direction, the first part sums to zero on each energy surface. The second part is −δf/τ(E). The rate of Problem 3 is therefore also the relaxation rate of the current.

The force −eF changes ħk_z, and the steady state obeys

−(eF/ħ) ∂f₀/∂k_z = −δf/τ.

Since ∂f₀/∂k_z = −ħv_z f₀/(k_BT), with v_z = ħk_z/m, this gives

δf = −eFτ v_z f₀/(k_BT).

The drift velocity is the sum of v_z δf divided by the sum of f₀. Averaging over directions replaces v_z² by v²/3 = 2E/(3m). The density of states supplies a factor √E in both sums. The mobility μ, defined as minus the drift velocity divided by F, becomes

μ = [2e/(3m k_BT)] ∫ τ E^(3/2) exp(−E/k_BT) dE / ∫ E^(1/2) exp(−E/k_BT) dE,

with both integrals from 0 to ∞. Integration by parts gives

∫ E^(3/2) exp(−E/k_BT) dE = (3/2) k_BT ∫ E^(1/2) exp(−E/k_BT) dE.

Hence μ = eτ_m/m, where τ_m is the average of τ(E) with the weight E^(3/2) exp(−E/k_BT).

Problem 5. The Brooks mobility

Evaluate μ when alloy disorder is the sole scattering mechanism. How does it depend on temperature and composition?

Solution. Insert τ = 1/(A√E) and set u = E/(k_BT). Then

τ_m = [1/(A√(k_BT))] ∫ u exp(−u) du / ∫ u^(3/2) exp(−u) du.

The integrals are Γ(2) = 1 and Γ(5/2) = 3√π/4, so

τ_m = [4/(3√π)] τ(k_BT).

With 1/A = πħ⁴/(√2 m^(3/2) S), the numerical factor of the mobility is 4π/(3√π √2) = 2√(2π)/3. The result is

μ = [2√(2π)/3] eħ⁴ / [m^(5/2) x(1 − x)Ω₀Δ² (k_BT)^(1/2)].

At fixed m, Ω₀ and Δ, the mobility falls as T^(−1/2). Because x(1 − x) = 1/4 − (x − 1/2)², it is lowest at x = 1/2 and equal for x and 1 − x.

Problem 6. Slow electrons and the golden rule

The golden rule treats the energy of a state as sharp, which requires ħ/τ(E) to be small compared with E. Find the energy E_c at which the two are equal, and the share of the mobility in Problem 5 that comes from electrons below E_c.

Solution. Setting ħA√E = E gives

E_c = (ħA)² = 2m³S²/(π²ħ⁶).

Below E_c the broadening ħ/τ exceeds E, because their ratio varies as E^(−1/2). In Problem 5 the energies contribute to the mobility in proportion to u exp(−u), whose integral over all u is 1. With u_c = E_c/(k_BT), the share from below E_c is the integral from 0 to u_c:

s = 1 − (1 + u_c) exp(−u_c).

Problem 7. A model of AlₓGa₁₋ₓAs

Take x = 0.3 and T = 300 K. In the model, Al and Ga share a face-centred cubic sublattice with an assumed cube edge a = 0.56 nm. The assumed band mass is 0.09 electron masses, and the assumed disorder energy is Δ = 1 eV. The electron density is n = 10¹⁵ cm⁻³. Check that the electrons are nondegenerate, then find the scattering rate at E = k_BT and the alloy-limited mobility.

Solution. First the statistics. Counting both spins,

n = 2 ∫ g f₀ dE = N_c exp[ζ/(k_BT)], with N_c = 2[m k_BT/(2πħ²)]^(3/2).

Here N_c = 6.78 × 10¹⁷ cm⁻³, so z = exp[ζ/(k_BT)] = n/N_c = 0.00148. At this ζ, the ratio of f₀ to the Fermi function is 1 + z exp(−E/k_BT), which is at most 1 + z. The two differ by less than one part in a hundred at every energy of the band, and the formula of Problem 5 may be used.

Next the disorder. The cube contains four alloy sites, so

Ω₀ = a³/4 = 0.0439 nm³,
S = x(1 − x)Ω₀Δ² = 0.00922 eV² nm³.

At E = k_BT = 25.9 meV, the density of states for one spin is 0.0148 eV⁻¹ nm⁻³. The rate is

1/τ(k_BT) = (2π/ħ) S g(k_BT) = 1.30 × 10¹² s⁻¹,

which corresponds to τ(k_BT) = 0.768 ps. Multiplying by 4/(3√π) gives the transport average τ_m = 0.578 ps.

The mobility follows from Problem 5:

μ = eτ_m/m = 1.13 × 10⁴ cm² V⁻¹ s⁻¹.

For the premise of Problem 6, E_c = 0.0284 meV. The share of the mobility from below this energy is s = 6.0 × 10⁻⁷.

Finally, change the composition to x = 1/2 and keep a, m, Δ and T. The mobility is multiplied by 4x(1 − x), taken at the original x, which is 0.840. It becomes 9490 cm² V⁻¹ s⁻¹.

These values belong to the model with its assumed a, m and Δ. Since μ varies as Δ⁻², doubling the assumed Δ would divide the mobility by four.